**Fano factor of a resonant level inside a wide bias window**

The program tests F = S/(2eI) = (ΓL² + ΓR²)/(ΓL + ΓR)², where S is the zero-frequency noise, I the mean current, and ΓL and ΓR the partial widths of the level. It asserts the energy integrals and the finite-window formula against quadrature, and finds the minimum, 1/2 at equal widths, numerically. It also evolves finite chains in time and counts the transferred electrons; extrapolated to a narrow resonance, the three cases give 0.5000, 0.6250 and 0.5200, in agreement with the formula. The leading eigenvalue of a counted rate matrix is asserted to give the same Fano factor without phase coherence. For a model defect in the middle of a 3 nm HfO₂ film at 1.2 V, the output gives F = 0.646 and 15.4 nA per spin. Excluding a second electron changes F to 0.53, and a phonon-assisted estimate gives 0.59. With equal widths and window edges ten total widths from the level, F is 0.484, so one half is the minimum of the wide-window limit and not a bound at finite bias.

## Numerical verification

```python
"""
Zero-temperature Fano factor of one resonant level inside a wide bias window:
    F = S/(2 e I) = (gL^2 + gR^2)/(gL + gR)^2,  minimum 1/2 at gL = gR.
gL, gR : full partial widths of the level (escape rates are gL/hbar, gR/hbar)
I, S   : mean current and one-sided zero-frequency current noise
T(E)   : transmission, gL gR/[(E-E0)^2 + (gL+gR)^2/4]
Electrons do not interact; left states are filled and right states empty.
Worked example: a defect level in a thin HfO2 film between TiN electrodes.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit
from scipy.stats import poisson


def fano_formula(gL, gR):
    return (gL**2 + gR**2) / (gL + gR)**2


def transmission(x, gL, gR):
    """x is the energy measured from the level."""
    return gL * gR / (x**2 + (gL + gR)**2 / 4)


def integrals(gL, gR, below=np.inf, above=np.inf):
    """Quadrature of T and T^2 over the window, split at the resonance."""
    result = []
    for power in (1, 2):
        f = lambda x: transmission(x, gL, gR)**power
        result.append(quad(f, -below, 0, epsabs=1e-12)[0]
                      + quad(f, 0, above, epsabs=1e-12)[0])
    return result


def fano_quadrature(gL, gR, below=np.inf, above=np.inf):
    first, second = integrals(gL, gR, below, above)
    return 1 - second / first


def fano_window(gL, gR, below, above):
    """Closed form for a finite window."""
    g = gL + gR
    a, b = np.arctan(2 * above / g), np.arctan(2 * below / g)
    return 1 - 4 * gL * gR / g**2 * (
        0.5 + (np.sin(2 * a) + np.sin(2 * b)) / (4 * (a + b)))


# ---- Test: integrals, finite window and minimum --------------------------
for gL, gR in ((1.0, 1.0), (0.4, 1.7), (2.0, 0.3)):
    g = gL + gR
    first, second = integrals(gL, gR)
    assert abs(first - 2 * np.pi * gL * gR / g) < 1e-7
    assert abs(second - 4 * np.pi * (gL * gR)**2 / g**3) < 1e-7
    assert abs(1 - second / first - fano_formula(gL, gR)) < 1e-7
    assert abs(1 - second / first - 0.5 - (gL - gR)**2 / (2 * g**2)) < 1e-7
    assert abs(fano_quadrature(gL, gR, 3.0, 8.0)
               - fano_window(gL, gR, 3.0, 8.0)) < 1e-7
best = minimize_scalar(lambda s: fano_quadrature(np.exp(s), 1.0),
                       bounds=(-2, 1.5), method="bounded")
assert abs(best.fun - 0.5) < 1e-6 and abs(best.x) < 1e-2
narrow_window = fano_quadrature(0.5, 0.5, 10.0, 10.0)
assert narrow_window < 0.5


# ---- Test: charge counting by time evolution of finite chains ------------
def count_fano(left, right, t1, t2):
    """Growth of variance over growth of mean of the number on the right.
    Chain hopping is 1; leads are too long for end reflections to return."""
    length = t2 + 25
    widths = list(left) + list(right)
    size = 1 + length * len(widths)
    H = np.zeros((size, size))
    for k, width in enumerate(widths):
        start = 1 + k * length
        H[0, start] = H[start, 0] = np.sqrt(width / 2)
        i = np.arange(start, start + length - 1)
        H[i, i + 1] = H[i + 1, i] = 1.0
    energy, vec = np.linalg.eigh(H)
    split = 1 + length * len(left)
    mean, var = [], []
    for t in (t1, t2):
        amp = (vec[split:] * np.exp(-1j * energy * t)) @ vec[1:split].T
        corr = amp @ amp.conj().T
        mean.append(np.trace(corr).real)
        var.append(mean[-1] - np.sum(np.abs(corr)**2))
    return (var[1] - var[0]) / (mean[1] - mean[0])


def chain_scattering_fano(left, right):
    """Integral of T(1-T) over integral of T for the same infinite chains."""
    theta = np.linspace(0, np.pi, 40001)
    E, root = 2 * np.cos(theta), 2 * np.sin(theta)
    vL, vR = sum(left) / 2, sum(right) / 2
    green = 1 / (E - (vL + vR) * (E - 1j * root) / 2 + 1e-15j)
    T = vL * vR * root**2 * np.abs(green)**2
    return trapezoid(T * (1 - T) * root, theta) / trapezoid(T * root, theta)


counting = []
for fL, fR in (([0.5], [0.5]), ([0.25], [0.75]), ([0.2, 0.2], [0.6])):
    values = []
    for total, t1, t2 in ((0.10, 120, 200), (0.05, 220, 340)):
        left = [total * f for f in fL]
        right = [total * f for f in fR]
        value = count_fano(left, right, t1, t2)
        # remaining transients of the finite counting time
        assert abs(value - chain_scattering_fano(left, right)) < 2e-3
        values.append(value)
    limit = 2 * values[1] - values[0]
    target = fano_formula(sum(fL), sum(fR))
    # second-order band-width terms survive the linear extrapolation
    assert abs(limit - target) < 4e-3
    counting.append((len(fL), sum(fL), sum(fR), *values, limit, target))


# ---- Test: classical filling and emptying --------------------------------
def rate_matrix_fano(fill, empty):
    """Second over first derivative of the leading counted eigenvalue."""
    def leading(chi):
        M = np.array([[-fill, empty * np.exp(chi)], [fill, -empty]])
        return np.linalg.eigvals(M).real.max()
    h = 1e-3
    up, mid, down = leading(h), leading(0.0), leading(-h)
    return ((up - 2 * mid + down) / h**2) / ((up - down) / (2 * h))


for fill, empty in ((1.0, 1.0), (0.3, 1.1), (2.0, 0.5)):
    assert abs(rate_matrix_fano(fill, empty)
               - fano_formula(fill, empty)) < 1e-5


# ---- Worked example: energies in eV, lengths in nm -----------------------
e, hbar, m0 = const.e, const.hbar, const.m_e
hbar_eV = hbar / e
thickness, bias = 3.0, 1.2
barrier, depth, mass = 2.2, 2.2, 0.15       # rough TiN/HfO2 values
attempt = 1.0                              # rough common attempt energy
temperature = 300.0
phonon, relaxation = 0.045, 0.8             # rough defect values
side = 10.0                                # side of the square area
breakdown = 6.0                            # rough, MV/cm
slope = bias / thickness                    # eV/nm
kappa_unit = np.sqrt(2 * mass * m0 * e) / hbar * 1e-9


def action(a, b, E):
    """Integral of the decay constant from a to b at energy E."""
    top, end = barrier - slope * a - E, barrier - slope * b - E
    return kappa_unit * 2 / (3 * slope) * (top**1.5 - end**1.5)


def level(x):
    return barrier - depth - slope * x      # from the left Fermi level


def widths(x, shift=0.0):
    """Left width at level + shift, right width at level - shift."""
    return (attempt * np.exp(-2 * action(0, x, level(x) + shift)),
            attempt * np.exp(-2 * action(x, thickness, level(x) - shift)))


position = 1.5
E0 = level(position)
check = quad(lambda x: kappa_unit * np.sqrt(barrier - slope * x - E0),
             0, position)[0]
assert abs(check - action(0, position, E0)) < 1e-9
gL, gR = widths(position)
g = gL + gR
above, below = -E0, E0 + bias
F = fano_formula(gL, gR)
current = e / hbar_eV * gL * gR / g
noise = 2 * e * current * F

# Thermal current and noise on a grid dense at the resonance
s = np.linspace(-11, 11, 60001)
x = g / 2 * np.sinh(s)
weight = g / 2 * np.cosh(s)
kT = const.k * temperature / e
f1, f2 = expit(-(x + E0) / kT), expit(-(x + E0 + bias) / kT)
h1, h2 = expit((x + E0) / kT), expit((x + E0 + bias) / kT)
T = transmission(x, gL, gR)
mean_int = trapezoid(T * (f1 - f2) * weight, s)
noise_int = trapezoid((T**2 * (f1 * h1 + f2 * h2)
                       + T * (1 - T) * (f1 * h2 + f2 * h1)) * weight, s)
F_thermal = noise_int / mean_int
current_thermal = e / (2 * np.pi * hbar_eV) * mean_int
assert abs(F_thermal - F) < 1e-3
assert abs(current_thermal / current - 1) < 1e-3
F_finite = fano_window(gL, gR, below, above)

# Charging that excludes a second electron: two spins can enter, one leaves
F_blocked = rate_matrix_fano(2 * gL, gR)
assert abs(F_blocked - (4 * gL**2 + gR**2) / (2 * gL + gR)**2) < 1e-5

# Phonon-assisted rates at zero temperature, full relaxation in between
huang_rhys = relaxation / phonon
nL, nR = int(above / phonon), int(below / phonon)
gL_ph = sum(poisson.pmf(n, huang_rhys) * widths(position, n * phonon)[0]
            for n in range(nL + 1))
gR_ph = sum(poisson.pmf(n, huang_rhys) * widths(position, n * phonon)[1]
            for n in range(nR + 1))
F_ph = fano_formula(gL_ph, gR_ph)
current_ph = e / hbar_eV * gL_ph * gR_ph / (gL_ph + gR_ph)


# Direct tunnelling through the whole film, both spins, zero temperature
def supply(E):
    return max(0.0, -E) - max(0.0, -bias - E)


direct_int = quad(lambda E: supply(E) * np.exp(-2 * action(0, thickness, E)),
                  -5, 0, points=[-bias], epsabs=0, epsrel=1e-8)[0]
J_direct = e * m0 / (2 * np.pi**2 * hbar**3) * direct_int * e**2
I_direct = J_direct * (side * 1e-9)**2
F_mixed = (F * current + I_direct) / (current + I_direct)

# Position at which the two widths agree
x_best = brentq(lambda p: widths(p)[0] - widths(p)[1], 0.5, 2.5)
scan = minimize_scalar(lambda p: fano_formula(*widths(p)),
                       bounds=(0.5, 2.5), method="bounded")
assert abs(scan.x - x_best) < 1e-3 and abs(scan.fun - 0.5) < 1e-6

# ---- Output --------------------------------------------------------------
print("Chain counting: left channels, width shares L R,")
print("  F at total width 0.10 and 0.05 hopping, extrapolated, formula")
for row in counting:
    print("  %d  %.2f %.2f  %.4f %.4f  %.4f  %.4f" % row)
print(f"Numerical minimum of F: {best.fun:.6f} at gL/gR = "
      f"{np.exp(best.x):.4f}")
print(f"Equal widths, window +-10 total widths: F = {narrow_window:.4f}")
print(f"Film thickness {thickness:.1f} nm, bias {bias:.1f} V")
print(f"Barrier {barrier:.1f} eV, defect depth {depth:.1f} eV, "
      f"mass {mass:.2f} m_e")
print(f"Attempt energy {attempt:.1f} eV, defect position {position:.1f} nm")
print(f"Level from left Fermi level: {E0:.3f} eV")
print(f"Window above level {above:.3f} eV, below level {below:.3f} eV")
print(f"Tunnelling exponent left {2*action(0, position, E0):.3f}, "
      f"right {2*action(position, thickness, E0):.3f}")
print(f"GammaL {gL*1e3:.4f} meV, GammaR {gR*1e3:.4f} meV, "
      f"sum {g*1e3:.4f} meV")
print(f"GammaL/GammaR: {gL/gR:.4f}")
print(f"Peak transmission: {4*gL*gR/g**2:.4f}")
print(f"Current per spin: {current*1e9:.3f} nA")
print(f"Fano factor: {F:.4f}")
print(f"Noise S per spin: {noise:.3e} A^2/Hz")
print("Position scan: x (nm), GammaL (meV), GammaR (meV), F")
for p in (0.9, 1.2, 1.5, 1.8, 2.1):
    a, b = widths(p)
    print(f"  {p:.1f}  {a*1e3:.4f}  {b*1e3:.4f}  {fano_formula(a, b):.4f}")
print(f"Equal widths at x = {x_best:.3f} nm, F = "
      f"{fano_formula(*widths(x_best)):.4f}")
print("Neglected effects at the 1.5 nm position:")
print(f"  finite window, zero temperature: F = {F_finite:.5f} "
      f"(change {F_finite-F:.1e})")
print(f"  temperature {temperature:.0f} K, kT = {kT*1e3:.2f} meV: "
      f"F = {F_thermal:.5f}")
print(f"  second electron excluded: F = {F_blocked:.4f}")
print(f"  phonon {phonon*1e3:.0f} meV, relaxation {relaxation:.1f} eV, "
      f"Huang-Rhys factor {huang_rhys:.1f}")
print(f"  phonon-assisted GammaL {gL_ph*1e3:.4f} meV, "
      f"GammaR {gR_ph*1e3:.4f} meV")
print(f"  phonon-assisted current {current_ph*1e9:.3f} nA per spin, "
      f"F = {F_ph:.4f}")
print(f"  direct tunnelling density {J_direct*1e-4:.3g} A/cm2")
print(f"  direct current, {side:.0f} nm x {side:.0f} nm: "
      f"{I_direct*1e9:.4f} nA")
print(f"  F with direct current added: {F_mixed:.4f}")
print(f"  field {slope*10:.1f} MV/cm, rough breakdown {breakdown:.0f} MV/cm, "
      f"ratio {slope*10/breakdown:.2f}")
print("OK")
```

Printed output:

```
Chain counting: left channels, width shares L R,
  F at total width 0.10 and 0.05 hopping, extrapolated, formula
  1  0.50 0.50  0.4841 0.4921  0.5000  0.5000
  1  0.25 0.75  0.6131 0.6191  0.6250  0.6250
  2  0.40 0.60  0.5048 0.5124  0.5200  0.5200
Numerical minimum of F: 0.500000 at gL/gR = 1.0000
Equal widths, window +-10 total widths: F = 0.4836
Film thickness 3.0 nm, bias 1.2 V
Barrier 2.2 eV, defect depth 2.2 eV, mass 0.15 m_e
Attempt energy 1.0 eV, defect position 1.5 nm
Level from left Fermi level: -0.600 eV
Window above level 0.600 eV, below level 0.600 eV
Tunnelling exponent left 9.406, right 8.197
GammaL 0.0822 meV, GammaR 0.2756 meV, sum 0.3578 meV
GammaL/GammaR: 0.2983
Peak transmission: 0.7079
Current per spin: 15.414 nA
Fano factor: 0.6461
Noise S per spin: 3.191e-27 A^2/Hz
Position scan: x (nm), GammaL (meV), GammaR (meV), F
  0.9  4.0518  0.0152  0.9925
  1.2  0.5899  0.0629  0.8258
  1.5  0.0822  0.2756  0.6461
  1.8  0.0110  1.2777  0.9831
  2.1  0.0014  6.2546  0.9996
Equal widths at x = 1.396 nm, F = 0.5000
Neglected effects at the 1.5 nm position:
  finite window, zero temperature: F = 0.64600 (change -6.7e-05)
  temperature 300 K, kT = 25.85 meV: F = 0.64600
  second electron excluded: F = 0.5319
  phonon 45 meV, relaxation 0.8 eV, Huang-Rhys factor 17.8
  phonon-assisted GammaL 0.0362 meV, GammaR 0.0149 meV
  phonon-assisted current 2.575 nA per spin, F = 0.5863
  direct tunnelling density 269 A/cm2
  direct current, 10 nm x 10 nm: 0.2686 nA
  F with direct current added: 0.6521
  field 4.0 MV/cm, rough breakdown 6 MV/cm, ratio 0.67
OK
```
